# The exchange matrix and the closed-shell Fock matrix in a Gaussian basis: a program that tests the result

The numbers for LiH and for the Be atom use the small basis STO-3G, so they illustrate the point and are not converged values.

```python
"""Closed-shell exchange matrix and the factor one half in the Fock matrix.

Result under test, for real basis functions chi and doubly occupied orbitals:
    P = 2 C C^T                      density matrix of both spins
    J_mn = sum_ls P_ls (mn|ls)       Coulomb matrix
    K_mn = sum_ls P_ls (ml|sn)       exchange matrix
    F = h + J - K/2                  Fock matrix
    E = Tr(P h) + Tr(P J)/2 - Tr(P K)/4
h is the one-electron matrix, S the overlap matrix, C the occupied orbital
coefficients, (mn|ls) the repulsion integral including e^2.
Energies are in hartree = e^2/a0 with a0 = hbar^2/(m e^2), lengths in a0,
except the LiH bond length, which is in angstrom.
The reference energy is the full permutation sum of a Slater determinant.
"""
from itertools import permutations
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.linalg import eigh
from pyscf import gto, scf, dft

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def determinant_energy(orbitals, spins, overlap, core, repulsion):
    """<D|H|D>/<D|D> from all permutations; orbitals need not be orthogonal."""
    n = len(spins)
    spins = np.array(spins)
    same = (spins[:, None] == spins[None, :]).astype(float)
    s = orbitals.T @ overlap @ orbitals * same
    h = orbitals.T @ core @ orbitals * same
    g = np.einsum("pqrs,pa,qb,rc,sd->abcd", repulsion, orbitals, orbitals,
                  orbitals, orbitals, optimize=True)
    g = g * same[:, :, None, None] * same[None, None, :, :]
    energy, norm = 0.0, 0.0
    for perm in permutations(range(n)):
        sign = np.linalg.det(np.eye(n)[list(perm)])
        factors = [s[k, perm[k]] for k in range(n)]
        norm += sign * np.prod(factors)
        for k in range(n):
            rest = np.prod([factors[m] for m in range(n) if m != k])
            energy += sign * h[k, perm[k]] * rest
            for l in range(k):
                rest = np.prod([factors[m] for m in range(n)
                                if m not in (k, l)])
                energy += sign * g[k, perm[k], l, perm[l]] * rest
    return energy / norm


def coulomb_exchange(density, repulsion):
    coulomb = np.einsum("ls,mnls->mn", density, repulsion)
    exchange = np.einsum("ls,mlsn->mn", density, repulsion)
    return coulomb, exchange


def density_energy(density, core, coulomb, exchange):
    return (np.sum(density * core) + np.sum(density * coulomb) / 2
            - np.sum(density * exchange) / 4)


def scatter_unique(density, repulsion):
    """J and K from each symmetry-unique integral, used once."""
    n = len(density)
    coulomb, exchange = np.zeros((n, n)), np.zeros((n, n))
    count = 0
    pairs = [(p, q) for p in range(n) for q in range(p + 1)]
    for first, (p, q) in enumerate(pairs):
        for r, s in pairs[:first + 1]:
            count += 1
            value = repulsion[p, q, r, s]
            images = {(p, q, r, s), (q, p, r, s), (p, q, s, r), (q, p, s, r),
                      (r, s, p, q), (s, r, p, q), (r, s, q, p), (s, r, q, p)}
            for a, b, c, d in images:
                coulomb[a, b] += value * density[c, d]
                exchange[a, d] += value * density[b, c]
    return coulomb, exchange, count


def closed_shell_energy(occupied, overlap, core, repulsion):
    n = occupied.shape[1]
    doubled = np.repeat(occupied, 2, axis=1)
    return determinant_energy(doubled, [0, 1] * n, overlap, core, repulsion)


def rotation_slopes(orbitals, n_occ, overlap, core, repulsion, step=1e-4):
    """Numerical dE/dtheta for turning each occupied into each empty orbital."""
    n = orbitals.shape[1]
    slopes = np.zeros((n - n_occ, n_occ))
    for i in range(n_occ):
        for a in range(n_occ, n):
            values = []
            for theta in (step, -step):
                occ = orbitals[:, :n_occ].copy()
                occ[:, i] = (np.cos(theta) * orbitals[:, i]
                             + np.sin(theta) * orbitals[:, a])
                values.append(closed_shell_energy(occ, overlap, core,
                                                  repulsion))
            slopes[a - n_occ, i] = (values[0] - values[1]) / (2 * step)
    return slopes


def triple(matrix):
    return f"{matrix[0,0]:.6f}  {matrix[0,1]:.6f}  {matrix[1,1]:.6f}"


# ---- LiH with arbitrary orthonormal orbitals: general tests ----
bond = 1.6
lih = gto.M(atom=f"Li 0 0 0; H 0 0 {bond}", basis="sto-3g", verbose=0)
S = lih.intor("int1e_ovlp")
h = lih.intor("int1e_kin") + lih.intor("int1e_nuc")
eri = lih.intor("int2e", aosym="s1")
n_basis, n_occ = len(S), lih.nelectron // 2
s_val, s_vec = np.linalg.eigh(S)
random_matrix = np.random.default_rng(7).normal(size=(n_basis, n_basis))
rotation = np.linalg.qr(random_matrix)[0]
C_all = s_vec @ np.diag(s_val ** -0.5) @ s_vec.T @ rotation
C_occ = C_all[:, :n_occ]
P = 2 * C_occ @ C_occ.T
J, K = coulomb_exchange(P, eri)
F = h + J - K / 2

E_perm = closed_shell_energy(C_occ, S, h, eri)
E_dens = density_energy(P, h, J, K)
assert abs(E_perm - E_dens) < 1e-9

# exchange operator by quadrature over the position of electron 1
grid = dft.gen_grid.Grids(lih)
grid.level = 4
grid.build()
chi = lih.eval_gto("GTOval_sph", grid.coords)
pair_potential = lih.intor("int1e_grids", grids=grid.coords)
K_quad = np.zeros_like(K)
for i in range(n_occ):
    phi = chi @ C_occ[:, i]
    potential = np.einsum("gns,s->gn", pair_potential, C_occ[:, i])
    K_quad += 2 * np.einsum("g,gm,gn->mn", grid.weights * phi, chi, potential)
quad_error = np.max(np.abs(K_quad - K))
assert quad_error < 1e-4  # limited by the finite molecular grid

J_scatter, K_scatter, n_unique = scatter_unique(P, eri)
assert np.allclose(J_scatter, J, atol=1e-10)
assert np.allclose(K_scatter, K, atol=1e-10)

slopes = rotation_slopes(C_all, n_occ, S, h, eri)
virtual = C_all[:, n_occ:]
slopes_half = 4 * virtual.T @ F @ C_occ
slopes_full = 4 * virtual.T @ (h + J - K) @ C_occ
assert np.max(np.abs(slopes - slopes_half)) < 1e-5
assert np.max(np.abs(slopes - slopes_full)) > 1e-2

doubled = np.repeat(C_occ, 2, axis=1)
for i in range(n_occ):
    keep = [k for k in range(2 * n_occ) if k != 2 * i]
    E_ion = determinant_energy(doubled[:, keep], [k % 2 for k in keep],
                               S, h, eri)
    F_ii = C_occ[:, i] @ F @ C_occ[:, i]
    assert abs(E_ion - E_perm + F_ii) < 1e-9

# self-consistent solution: the permutation energy must be stationary
P_scf = np.zeros_like(S)
for cycle in range(300):
    J_scf, K_scf = coulomb_exchange(P_scf, eri)
    eps_scf, C_scf = eigh(h + J_scf - K_scf / 2, S)
    P_new = 2 * C_scf[:, :n_occ] @ C_scf[:, :n_occ].T
    change = np.max(np.abs(P_new - P_scf))
    P_scf = P_new if cycle == 0 else (P_new + P_scf) / 2
    if change < 1e-10:
        break
slopes_scf = rotation_slopes(C_scf, n_occ, S, h, eri)
assert np.max(np.abs(slopes_scf)) < 1e-5

print("LiH, STO-3G, arbitrary orthonormal orbitals")
print(f"bond length: {bond:.2f} angstrom")
print(f"basis functions: {n_basis}, occupied orbitals: {n_occ}")
print(f"all integrals: {n_basis**4}, unique integrals: {n_unique}")
print(f"electronic energy, permutation sum: {E_perm:.8f} hartree")
print(f"electronic energy, from P, J, K: {E_dens:.8f} hartree")
print(f"largest K element: {np.max(np.abs(K)):.4f} hartree")
print(f"largest K error against quadrature: {quad_error:.1e} hartree")
a, i = np.unravel_index(np.argmax(np.abs(slopes - slopes_full)), slopes.shape)
print("energy slope for one orbital rotation, hartree per radian:")
print(f"  numerical: {slopes[a, i]:.6f}")
print(f"  4 F_ai with J - K/2: {slopes_half[a, i]:.6f}")
print(f"  4 F_ai with J - K: {slopes_full[a, i]:.6f}")
print(f"largest slope after self-consistency: "
      f"{np.max(np.abs(slopes_scf)):.1e} hartree per radian")

# ---- beryllium atom: two s functions, four electrons ----
be = gto.M(atom="Be 0 0 0", basis="sto-3g", verbose=0)
S = be.intor("int1e_ovlp")[:2, :2]
h = (be.intor("int1e_kin") + be.intor("int1e_nuc"))[:2, :2]
eri = be.intor("int2e", aosym="s1")[:2, :2, :2, :2]

# repulsion integrals of spherical charge clouds by radial quadrature
r = np.linspace(1e-6, 12.0, 24001)
points = np.column_stack([0 * r, 0 * r, r])
radial = be.eval_gto("GTOval_sph", points)[:, :2]
eri_radial = np.zeros_like(eri)
for c in range(2):
    for d in range(2):
        cloud = 4 * np.pi * radial[:, c] * radial[:, d]
        inside = cumulative_trapezoid(cloud * r**2, r, initial=0)
        shells = cumulative_trapezoid(cloud * r, r, initial=0)
        potential = inside / r + shells[-1] - shells
        for a in range(2):
            for b in range(2):
                other = 4 * np.pi * r**2 * radial[:, a] * radial[:, b]
                eri_radial[a, b, c, d] = trapezoid(other * potential, r)
radial_error = np.max(np.abs(eri_radial - eri))
assert radial_error < 1e-5  # limited by the trapezoidal rule

P = 2 * np.linalg.inv(S)
J, K = coulomb_exchange(P, eri)
F = h + J - K / 2
eps, C = eigh(F, S)
assert np.allclose(2 * C @ C.T, P, atol=1e-10)
E_one = np.sum(P * h)
E_coulomb = np.sum(P * J) / 2
E_exchange = -np.sum(P * K) / 4
E_total = E_one + E_coulomb + E_exchange
E_raw = closed_shell_energy(np.eye(2), S, h, eri)
E_full_basis = scf.RHF(be).kernel()
assert abs(E_total - E_raw) < 1e-9
assert abs(E_total - E_full_basis) < 1e-7

four = np.repeat(C, 2, axis=1)
removal = []
for i in range(2):
    keep = [k for k in range(4) if k != 2 * i]
    E_ion = determinant_energy(four[:, keep], [k % 2 for k in keep],
                               S, h, eri)
    removal.append(E_ion - E_total)
assert np.allclose(removal, -eps, atol=1e-9)

E_anti = determinant_energy(C, [0, 1], S, h, eri)
E_para = determinant_energy(C, [0, 0], S, h, eri)
K_12 = np.einsum("pqrs,p,q,r,s->", eri, C[:, 0], C[:, 1], C[:, 0], C[:, 1])
assert abs(E_anti - E_para - K_12) < 1e-9

print("Be atom, STO-3G; function 1 = 1s, function 2 = 2s")
print("matrix elements are listed in the order 11, 12, 22")
print(f"S (no unit): {triple(S)}")
print(f"P (no unit): {triple(P)}")
print(f"h (hartree): {triple(h)}")
for label in ("1111", "1112", "1122", "1212", "1222", "2222"):
    a, b, c, d = [int(x) - 1 for x in label]
    print(f"({label[:2]}|{label[2:]}): {eri[a, b, c, d]:.6f} hartree")
print(f"largest error against radial quadrature: {radial_error:.1e} hartree")
print(f"J (hartree): {triple(J)}")
print(f"K (hartree): {triple(K)}")
print(f"F (hartree): {triple(F)}")
print(f"one-electron energy: {E_one:.6f} hartree")
print(f"Coulomb energy: {E_coulomb:.6f} hartree")
print(f"exchange energy: {E_exchange:.6f} hartree"
      f" = {E_exchange * HARTREE_EV:.3f} eV")
print(f"total energy: {E_total:.6f} hartree"
      f" = {E_total * HARTREE_EV:.3f} eV")
print(f"total energy, permutation sum: {E_raw:.6f} hartree")
print(f"closed-shell energy, full STO-3G with 2p: {E_full_basis:.6f} hartree")
for i, name in enumerate(("1s-like", "2s-like")):
    print(f"{name} orbital coefficients (no unit): "
          f"{C[0, i]:.6f}  {C[1, i]:.6f}")
    print(f"{name} orbital energy: {eps[i]:.6f} hartree"
          f" = {eps[i] * HARTREE_EV:.3f} eV")
    print(f"{name} frozen removal energy: {removal[i]:.6f} hartree")
print(f"two-electron determinants, antiparallel minus parallel: "
      f"{E_anti - E_para:.6f} hartree")
print(f"orbital exchange integral K_12: {K_12:.6f} hartree")
print("no test failed")
```

Running it gives:

```
LiH, STO-3G, arbitrary orthonormal orbitals
bond length: 1.60 angstrom
basis functions: 6, occupied orbitals: 2
all integrals: 1296, unique integrals: 231
electronic energy, permutation sum: -3.36168447 hartree
electronic energy, from P, J, K: -3.36168447 hartree
largest K element: 0.6888 hartree
largest K error against quadrature: 3.2e-09 hartree
energy slope for one orbital rotation, hartree per radian:
  numerical: -0.118481
  4 F_ai with J - K/2: -0.118481
  4 F_ai with J - K: 0.148946
largest slope after self-consistency: 5.6e-09 hartree per radian
Be atom, STO-3G; function 1 = 1s, function 2 = 2s
matrix elements are listed in the order 11, 12, 22
S (no unit): 1.000000  0.259517  1.000000
P (no unit): 2.144425  -0.556515  2.144425
h (hartree): -7.867117  -1.932258  -2.102157
(11|11): 2.298831 hartree
(11|12): 0.392036 hartree
(11|22): 0.570988 hartree
(12|12): 0.079539 hartree
(12|22): 0.143041 hartree
(22|22): 0.417683 hartree
largest error against radial quadrature: 5.1e-07 hartree
J (hartree): 5.717764  1.058905  1.960923
K (hartree): 4.663887  0.785405  0.907046
F (hartree): -4.481297  -1.266056  -0.594757
one-electron energy: -19.227701 hartree
Coulomb energy: 7.643888 hartree
exchange energy: -2.768067 hartree = -75.323 eV
total energy: -14.351880 hartree = -390.535 eV
total energy, permutation sum: -14.351880 hartree
closed-shell energy, full STO-3G with 2p: -14.351880 hartree
1s-like orbital coefficients (no unit): -0.992898  -0.026138
1s-like orbital energy: -4.483992 hartree = -122.016 eV
1s-like frozen removal energy: 4.483992 hartree
2s-like orbital coefficients (no unit): 0.293881  -1.035147
2s-like orbital energy: -0.254038 hartree = -6.913 eV
2s-like frozen removal energy: 0.254038 hartree
two-electron determinants, antiparallel minus parallel: 0.044298 hartree
orbital exchange integral K_12: 0.044298 hartree
no test failed
```
